# Nonlocal pseudopotentials in a uniform electric field: shifted and unshifted projectors: test program

```python
# Result under test (Hartree units, electron charge -1, E = -dA/dt, A uniform):
# the velocity-gauge Hamiltonian equivalent to H_L = H0 + E x is exp(-iAx) H0 exp(iAx);
# in plane waves kinetic AND nonlocal projector arguments become k+G+A.
# Shifting only the kinetic term ("unshifted") disagrees with the length gauge.
# Symbols: V_NL = sum_R |beta_R> D <beta_R|; p momentum; w = dV_NL/dk; v = p + w;
# V2 = d2V_NL/dk2 = [x,[V_NL,x]]; gap = e_m - e_n; alpha = polarisability per cell.
# 1D model: V_loc = -V0 exp(-x^2/2s^2) per site, beta = normalised Gaussian, width sig,
# one spinless electron per site. Length gauge is done on real-space (sinc) grids,
# velocity gauge in plane waves.
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import quad, solve_ivp, simpson
from scipy.special import spherical_jn, eval_legendre
from scipy.constants import physical_constants as pc

def show(label, val, unit):
    print(f"{label} = {val:.7g} {unit}")

# ---------- 3D Kleinman-Bylander matrix element: grid quadrature vs radial formula
a3, sg3, D3 = 6.0, 0.8, 0.5
tau = np.array([1.0, 0.5, -0.7]); k3 = np.array([0.1, 0.2, -0.1]); A3 = np.array([0.2, -0.1, 0.3])
G1 = 2*np.pi/a3*np.array([1., 0, 0]); G2 = 2*np.pi/a3*np.array([1., 1, 0])
print(f"3D: a={a3} bohr, sigma={sg3} bohr, D={D3} Ha, tau={tau.tolist()} bohr")
print(f"3D: k={k3.tolist()}, A={A3.tolist()} 1/bohr, G=(1,0,0)2pi/a, G'=(1,1,0)2pi/a")
h3 = 0.2
g = np.arange(-32, 33)*h3
S = np.array(np.meshgrid(g, g, g, indexing="ij"))
R = S + tau[:, None, None, None]
gauss3 = np.exp(-(S**2).sum(0)/(2*sg3**2))
wave = lambda q: np.exp(1j*np.tensordot(q, R, 1))
left = np.conj(wave(k3+G1))*np.conj(wave(A3)); right = wave(A3)*wave(k3+G2)
for l in (0, 1):
    nrm = np.sqrt(quad(lambda r: r**(2*l+2)*np.exp(-r*r/sg3**2), 0, 12, epsabs=1e-13)[0])
    ang = [np.sqrt(1/(4*np.pi))+0*gauss3] if l == 0 else [np.sqrt(3/(4*np.pi))*S[i] for i in range(3)]
    direct = sum((left*y*gauss3).sum()*(right*y*gauss3).sum() for y in ang)*h3**6*D3/(nrm**2*a3**3)
    F = lambda Q: quad(lambda r: r**(l+2)*np.exp(-r*r/(2*sg3**2))*spherical_jn(l, Q*r),
                       0, 12, epsabs=1e-13)[0]/nrm
    def elem(Q, Qp):
        n, m = np.linalg.norm(Q), np.linalg.norm(Qp)
        return 4*np.pi*(2*l+1)/a3**3*D3*F(n)*F(m)*eval_legendre(l, Q@Qp/(n*m))
    phase = np.exp(-1j*(G1-G2)@tau)
    sh, un = elem(k3+G1+A3, k3+G2+A3), elem(k3+G1, k3+G2)
    assert abs(direct-sh*phase) < 1e-9 and abs(direct-un*phase) > 1e-4
    print(f"3D l={l} element/structure phase: quadrature {(direct/phase).real:.8f}, "
          f"shifted {sh:.8f}, unshifted {un:.8f} Ha")

# ---------- 1D model
a, V0, s, sig, D = 5.0, 2.0, 1.0, 0.6, 0.5
M, Nk = 12, 32
print(f"1D: a={a}, s={s}, sigma={sig} bohr; V0={V0}, D={D} Ha; {2*M+1} plane waves; Nk={Nk}")
b0 = lambda q: (4*np.pi*sig**2)**0.25*np.exp(-q*q*sig**2/2)
b1 = lambda q: -sig**2*q*b0(q)
b2 = lambda q: (sig**4*q*q-sig**2)*b0(q)
Gset = lambda cell, m: 2*np.pi/cell*np.arange(-m, m+1)
def vloc(cell, m):
    G = Gset(cell, m); d = G[:, None]-G[None, :]
    return -V0*s*np.sqrt(2*np.pi)/cell*np.exp(-d*d*s*s/2)
def vnl(q, d, cell, order):
    o = np.outer
    if order == 0: return d/cell*o(b0(q), b0(q))
    if order == 1: return d/cell*(o(b1(q), b0(q))+o(b0(q), b1(q)))
    return d/cell*(o(b2(q), b0(q))+2*o(b1(q), b1(q))+o(b0(q), b2(q)))
def ham(k, A, mode, d=D, cell=a, m=M):
    q = k+Gset(cell, m)
    H = np.diag((q+A)**2/2)+vloc(cell, m)
    if mode == "shift": return H+vnl(q+A, d, cell, 0)
    if mode == "unshift": return H+vnl(q, d, cell, 0)
    return H+vnl(q, d, cell, 0)+A*vnl(q, d, cell, 1)      # nonlocal term to first order in A
mesh = lambda n: 2*np.pi/(a*n)*(np.arange(n)-n//2)
band = lambda k, A, mode: np.linalg.eigvalsh(ham(k, A, mode))[0]
Etot = lambda A, mode: np.mean([band(k, A, mode) for k in mesh(Nk)])
d1 = lambda f, h: (-f(2*h)+8*f(h)-8*f(-h)+f(-2*h))/(12*h)
d2 = lambda f, h: (-f(2*h)+16*f(h)-30*f(0.)+16*f(-h)-f(-2*h))/(12*h*h)
def elements(k, d=D, cell=a, m=M):
    q = k+Gset(cell, m); e, U = eigh(ham(k, 0., "shift", d, cell, m)); u = U[:, 0]
    p = U.T@(q*u); v = p+U.T@(vnl(q, d, cell, 1)@u)
    return e[1:]-e[0], p, v, u@vnl(q, d, cell, 2)@u, U
def crystal(n, d=D):
    r = [elements(k, d) for k in mesh(n)]
    return (np.array([x[0] for x in r]), np.array([x[1][1:] for x in r]),
            np.array([x[2][1:] for x in r]), np.mean([x[3] for x in r]))
avg = lambda X: X.sum(1).mean()
def alphas(om, dat):
    dl, p, v, V2 = dat; ker = 2*dl/(dl*dl-om*om)
    return (-(1+V2-avg(ker*v*v))/om**2, -(1-avg(ker*p*p))/om**2, -(1-avg(ker*p*v))/om**2)
def grid_ham(centres, half, dx, d):
    n = int(round(2*half/dx))+1; x = -half+dx*np.arange(n)
    j = np.arange(n)[:, None]-np.arange(n)[None, :]
    T = np.where(j == 0, np.pi**2/6, (-1.0)**np.abs(j)/np.maximum(j*j, 1))/dx**2
    loc = sum(-V0*np.exp(-(x-c)**2/(2*s*s)) for c in centres)
    B = np.array([(np.pi*sig**2)**-0.25*np.exp(-(x-c)**2/(2*sig**2)) for c in centres])
    W = d*dx*B.T@B
    return x, T+np.diag(loc)+W, W
oms = (0.0, 0.1, 0.2)
def chain(n, d):
    x, H, W = grid_ham(a*(np.arange(n)-(n-1)/2), a*(n-1)/2+15.0, 0.25, d)
    e, U = eigh(H); O = U[:, :n]
    X2 = (U[:, n:].T@(x[:, None]*O))**2; dl = e[n:, None]-e[None, :n]
    comm = -np.trace(O.T@(((x[:, None]-x[None, :])**2*W)@O))
    return np.array([(2*dl*X2/(dl*dl-o*o)).sum() for o in oms]+[(2*dl*X2).sum(), comm])

dat = crystal(Nk); dl, p, v, V2 = dat
show("smallest direct gap", dl.min(), f"Ha ({dl.min()*pc['Hartree energy in eV'][0]:.4f} eV)")
assert dl.min() > max(oms)+0.05
# static A
E0, Es, Eu = Etot(0., "shift"), Etot(0.3, "shift"), Etot(0.3, "unshift")
print(f"E/cell: A=0 {E0:.9f}; A=0.3 shifted {Es:.9f}, unshifted {Eu:.9f} Ha")
assert abs(Es-E0) < 1e-10 and abs(Eu-E0) > 1e-3
k0 = np.pi/(2*a); b = 2*np.pi/a
e_ref, e_s, e_u = band(k0, 0., "shift"), band(k0, b, "shift"), band(k0, b, "unshift")
show("k0 = pi/2a", k0, "1/bohr")
print(f"e1(k0): A=0 {e_ref:.9f}; A=2pi/a shifted {e_s:.9f}, unshifted {e_u:.9f} Ha")
assert abs(e_s-e_ref) < 1e-10 and abs(e_u-e_ref) > 1e-2
# band velocity and interband position element at k0
dk, pk, vk, _, Uk = elements(k0)
vg = d1(lambda h: band(k0+h, 0., "shift"), 1e-3); vu = d1(lambda h: band(k0, h, "unshift"), 1e-3)
print(f"k0: de/dk {vg:.8f}, <v> {vk[0]:.8f}, <p> {pk[0]:.8f}, unshifted de/dA {vu:.8f} a.u.")
assert abs(vg-vk[0]) < 1e-8 and abs(vu-pk[0]) < 1e-8 and abs(vg-pk[0]) > 1e-5
hk = 1e-4
x21 = sum(abs(Uk[:, 1]@elements(k0+t)[4][:, 0]) for t in (hk, -hk))/(2*hk)
print(f"k0: gap {dk[0]:.7f} Ha; |x21| overlaps {x21:.7f}, |v|/gap {abs(vk[1])/dk[0]:.7f}, "
      f"|p|/gap {abs(pk[1])/dk[0]:.7f} bohr")
assert abs(x21-abs(vk[1])/dk[0]) < 1e-6 and abs(x21-abs(pk[1])/dk[0]) > 1e-2
# sum rules and Drude weights
ref = chain(13, D)-chain(12, D)
Sv, Sp, Sm = avg(2*v*v/dl), avg(2*p*p/dl), avg(2*p*v/dl)
print(f"<V2>: crystal {V2:.8f}, chain commutator {ref[4]:.8f} (1/mass, a.u.)")
print(f"f-sum: chain length {ref[3]:.8f}, 1+<V2> {1+V2:.8f}, S_vv {Sv:.8f} (a.u.)")
print(f"S_pp {Sp:.8f}, S_pv {Sm:.8f} (a.u.)")
assert abs(ref[4]-V2) < 1e-7 and abs(ref[3]-1-V2) < 1e-7
assert abs(1+V2-Sv) < 1e-9 and abs(Sm-1) < 1e-9
for mode, formula in (("shift", 1+V2-Sv), ("unshift", 1-Sp), ("first", -V2)):
    fd = d2(lambda A: Etot(A, mode), 0.02)
    print(f"Drude weight {mode}: d2E/dA2 {fd:.7f}, formula {formula:.7f} (a.u.)")
    assert abs(fd-formula) < 1e-6
assert abs(1-Sp) > 0.05 and abs(V2) > 0.05
res = []
for n in (2, 4, 8):
    c = crystal(n); res.append(abs(1+c[3]-avg(2*c[2]**2/c[0])))
print("shifted |Drude| for Nk=2,4,8: "+", ".join(f"{r:.3e}" for r in res)+" (a.u.)")
assert res[0] > 5*res[1] and res[1] > 5*res[2]
# polarisabilities
au = pc["atomic unit of electric polarizability"][0]
st = (avg(2*v*v/dl**3), avg(2*p*p/dl**3), avg(2*p*v/dl**3))
print(f"alpha(0): length {ref[0]:.7f}, vv {st[0]:.7f}, pp regular {st[1]:.7f}, pv {st[2]:.7f} a.u.")
assert abs(ref[0]-st[0]) < 1e-6*ref[0] and abs(st[2]-ref[0]) > 0.05*ref[0]
for i in (1, 2):
    av, aw, ax = alphas(oms[i], dat)
    pole, reg = -(1-Sp)/oms[i]**2, avg(2*p*p/(dl*(dl*dl-oms[i]**2)))
    print(f"omega={oms[i]} Ha: length {ref[i]:.7f}, shifted {av:.7f} a.u. ({av*au:.4e} C^2 m^2/J)")
    print(f"  unshifted: alpha_w {aw:.6f} = pole {pole:.6f} + regular {reg:.6f}; alpha_x {ax:.6f} a.u.")
    assert abs(av-ref[i]) < 1e-6*ref[i] and abs(aw-pole-reg) < 1e-8
    assert abs(aw-ref[i]) > 0.1*ref[i] and abs(ax-ref[i]) > 0.05*ref[i]
ref0 = chain(13, 0.)-chain(12, 0.); loc = alphas(oms[1], crystal(Nk, 0.))
print(f"control D=0, omega=0.1: length {ref0[1]:.7f}, unshifted {loc[1]:.7f} a.u.; f-sum {ref0[3]:.8f}")
assert abs(loc[1]-ref0[1]) < 1e-6*ref0[1] and abs(ref0[3]-1) < 1e-7

# ---------- real time, one atom: A(t) = A0 sin^4(pi t/T)
L, ML, T, A0 = 80.0, 128, 20.0, 0.25
ts = np.linspace(0, T, 401); it = 140
Af = lambda t, amp: amp*np.sin(np.pi*t/T)**4
Ef = lambda t, amp: -amp*4*np.pi/T*np.sin(np.pi*t/T)**3*np.cos(np.pi*t/T)
ode = dict(method="DOP853", rtol=1e-10, atol=1e-12, t_eval=ts)
def run_length(d, amp):
    x, H, _ = grid_ham([0.0], L/2, L/(2*ML), d)
    y0 = eigh(H)[1][:, 0].astype(complex); Hc = H.astype(complex)
    Y = solve_ivp(lambda t, y: -1j*(Hc@y+Ef(t, amp)*x*y), (0, T), y0, **ode).y
    return x@np.abs(Y)**2
def run_velocity(d, amp, shift):
    G = Gset(L, ML); Vl = vloc(L, ML).astype(complex)
    y0 = eigh(ham(0., 0., "shift", d, L, ML))[1][:, 0].astype(complex)
    def rhs(t, y):
        q = G+Af(t, amp); bb = b0(q if shift else G)
        return -1j*(q*q/2*y+Vl@y+d/L*bb*(bb@y))
    Y = solve_ivp(rhs, (0, T), y0, **ode).y
    xg = -L/2+L/512*np.arange(512)
    dip = xg@np.abs(np.exp(1j*np.outer(xg, G))@Y)**2/512
    Q = G[:, None]+Af(ts, amp)[None, :]; arg = Q if shift else G[:, None]
    pA = (Q*np.abs(Y)**2).sum(0)
    w = 2*d/L*np.real(np.conj((b1(arg)*Y).sum(0))*(b0(arg)*Y).sum(0))
    return dip, pA, pA+w
print(f"atom: box {L} bohr, T={T} a.u., A0={A0} 1/bohr, peak |E|={np.abs(Ef(ts, A0)).max():.5f} a.u.")
xl = run_length(D, A0); rs = run_velocity(D, A0, True); ru = run_velocity(D, A0, False)
print(f"<x>(t={ts[it]:.1f}): length {xl[it]:.7f}, shifted {rs[0][it]:.7f}, unshifted {ru[0][it]:.7f} bohr")
es, eu = np.abs(rs[0]-xl).max(), np.abs(ru[0]-xl).max()
print(f"max|<x>| {np.abs(xl).max():.6f}; max deviation shifted {es:.1e}, unshifted {eu:.6f} bohr")
assert es < 1e-6 and eu > 1e-2
for name, r in (("shifted", rs), ("unshifted", ru)):
    full, bare = simpson(r[2][:it+1], x=ts[:it+1]), simpson(r[1][:it+1], x=ts[:it+1])
    print(f"{name}: int<p+A+w>dt {full:.7f}, int<p+A>dt {bare:.7f} bohr (to t={ts[it]:.1f})")
    assert abs(full-(r[0][it]-r[0][0])) < 1e-6 and abs(bare-full) > 1e-3
e0 = np.abs(run_velocity(0., A0, False)[0]-run_length(0., A0)).max()
show("control D=0: max deviation", e0, "bohr")
assert e0 < 1e-6
# weak pulse: unshifted propagation against the linear-response kernels
amp, iw = 1e-3, 200
rw = run_velocity(D, amp, False)
da, pa, va, _, _ = elements(0., D, L, ML)
z, wt = np.polynomial.legendre.leggauss(600); tq = ts[iw]*(z+1)/2
conv = np.sin(np.outer(da, ts[iw]-tq))@(wt*ts[iw]/2*Af(tq, amp))
lp = Af(ts[iw], amp)-2*(pa[1:]**2*conv).sum(); lv = Af(ts[iw], amp)-2*(pa[1:]*va[1:]*conv).sum()
print(f"weak A0={amp}, t={ts[iw]:.1f}: <p+A>/A0 propagated {rw[1][iw]/amp:.6f}, kernel {lp/amp:.6f}")
print(f"weak A0={amp}, t={ts[iw]:.1f}: <p+A+w>/A0 propagated {rw[2][iw]/amp:.6f}, kernel {lv/amp:.6f}")
assert abs(rw[1][iw]-lp) < 1e-4*amp and abs(rw[2][iw]-lv) < 1e-4*amp
print("done: every assertion held")
```

Running it gives:

```
3D: a=6.0 bohr, sigma=0.8 bohr, D=0.5 Ha, tau=[1.0, 0.5, -0.7] bohr
3D: k=[0.1, 0.2, -0.1], A=[0.2, -0.1, 0.3] 1/bohr, G=(1,0,0)2pi/a, G'=(1,1,0)2pi/a
3D l=0 element/structure phase: quadrature 0.01053742, shifted 0.01053742, unshifted 0.01356096 Ha
3D l=1 element/structure phase: quadrature 0.02656660, shifted 0.02656660, unshifted 0.02734760 Ha
1D: a=5.0, s=1.0, sigma=0.6 bohr; V0=2.0, D=0.5 Ha; 25 plane waves; Nk=32
smallest direct gap = 0.4445231 Ha (12.0961 eV)
E/cell: A=0 -0.957490864; A=0.3 shifted -0.957490864, unshifted -0.971377343 Ha
k0 = pi/2a = 0.3141593 1/bohr
e1(k0): A=0 -0.958341361; A=2pi/a shifted -0.958341361, unshifted -1.120723577 Ha
k0: de/dk 0.09462244, <v> 0.09462244, <p> 0.11078227, unshifted de/dA 0.11078227 a.u.
k0: gap 0.5587733 Ha; |x21| overlaps 0.7792782, |v|/gap 0.7792782, |p|/gap 1.0291780 bohr
<V2>: crystal -0.22892419, chain commutator -0.22892419 (1/mass, a.u.)
f-sum: chain length 0.77107581, 1+<V2> 0.77107581, S_vv 0.77107581 (a.u.)
S_pp 1.31794485, S_pv 1.00000000 (a.u.)
Drude weight shift: d2E/dA2 0.0000000, formula -0.0000000 (a.u.)
Drude weight unshift: d2E/dA2 -0.3179448, formula -0.3179449 (a.u.)
Drude weight first: d2E/dA2 0.2289242, formula 0.2289242 (a.u.)
shifted |Drude| for Nk=2,4,8: 8.769e-02, 2.081e-03, 9.156e-07 (a.u.)
alpha(0): length 2.9277458, vv 2.9277458, pp regular 4.8879370, pv 3.7782960 a.u.
omega=0.1 Ha: length 3.0537292, shifted 3.0537292 a.u. (5.0349e-41 C^2 m^2/J)
  unshifted: alpha_w 36.888889 = pole 31.794485 + regular 5.094404; alpha_x 3.939493 a.u.
omega=0.2 Ha: length 3.5116614, shifted 3.5116614 a.u. (5.7899e-41 C^2 m^2/J)
  unshifted: alpha_w 13.791822 = pole 7.948621 + regular 5.843200; alpha_x 4.524788 a.u.
control D=0, omega=0.1: length 1.0331682, unshifted 1.0331682 a.u.; f-sum 1.00000000
atom: box 80.0 bohr, T=20.0 a.u., A0=0.25 1/bohr, peak |E|=0.05101 a.u.
<x>(t=7.0): length 0.1370458, shifted 0.1370458, unshifted 0.1789832 bohr
max|<x>| 0.385827; max deviation shifted 2.1e-11, unshifted 0.102715 bohr
shifted: int<p+A+w>dt 0.1370458, int<p+A>dt 0.1792715 bohr (to t=7.0)
unshifted: int<p+A+w>dt 0.1789832, int<p+A>dt 0.1435133 bohr (to t=7.0)
control D=0: max deviation = 3.887475e-12 bohr
weak A0=0.001, t=10.0: <p+A>/A0 propagated -0.680122, kernel -0.680122
weak A0=0.001, t=10.0: <p+A+w>/A0 propagated -0.274733, kernel -0.274733
done: every assertion held
```
